**Coulomb binding of an intimate valence-alternation pair**

The program evaluates B = e²/(4πε₀εr), the Coulomb stabilization of charges +e and −e at separation r in a medium of relative permittivity ε. For r = 0.4 nm and ε = 10 it gives 0.36 eV, about 14 times the thermal energy at 300 K. It asserts that the formula agrees with a quadrature of the cross field energy, and it also tests the midpoint field, the Gaussian-cloud correction and the mean distance to a random partner. Clusters of polarizable points with the same nominal bulk permittivity then replace the continuum. For these, assertions cover the response to a uniform field, the surface constant, the match to the continuum potential at intermediate distance, the pair energy and, for fcc packing, the change with cluster size. Scaled to 0.4 nm, and with the charged sites as polarizable as all others, the first two neighbour shells of fcc and bcc packings give bindings from 0.26 to 0.46 eV. This spread shows sensitivity to local structure and is not an error bar for a real glass. Electronic screening alone, with a rough refractive index of 2.7, gives 0.49 eV.

## Program and output

```python
"""
Result under test: opposite unit charges at distance r in a medium of relative
permittivity eps are bound by B = e^2/(4 pi eps0 eps r), about 0.36 eV for
r = 0.4 nm and eps = 10.  The continuum assumption is examined with clusters
of polarizable points.
Symbols: coulomb = e^2/(4 pi eps0) in eV nm; alpha = polarizability volume;
cluster lengths are in units of the nearest-neighbour distance.
The lattices are simple test packings, not structures of a real glass.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve
from scipy.special import erf, gamma

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
r = 0.4                    # nm
eps = 10.0
temperature = 300.0        # K
atom_density = 35.0        # nm^-3, rough
refractive_index = 2.7     # rough
cloud_width = 0.12         # nm, Gaussian standard deviation of each charge
defect_density_cm3 = 1e18  # opposite defects, chosen
defect_density = defect_density_cm3 * 1e-21  # nm^-3

binding = coulomb / (eps * r)
thermal = const.k * temperature / const.e


# Cross field energy by quadrature, charge separation = 1.
# x is distance from charge 1; s is distance from charge 2.
def angular_integral(x):
    def integrand(log_s):
        s = np.exp(log_s)
        return (x*x - 1 + s*s) / (2 * x*x * s)
    return quad(integrand, np.log(abs(x - 1)), np.log(x + 1))[0]


inner = quad(angular_integral, 0, 1, epsabs=1e-6, epsrel=1e-6)[0]
outer = quad(lambda y: angular_integral(1/y) / y**2, 0, 1,
             epsabs=1e-6, epsrel=1e-6)[0]
field_energy = coulomb / (eps * r) * 0.5 * (inner + outer)
assert abs(field_energy / binding - 1) < 1e-4

# Field halfway between the charges, in V/nm; 1 V/nm = 10 MV/cm.
mid_field = 8 * coulomb / (eps * r**2)


def pair_potential(x):
    return coulomb / eps * (1 / abs(x) - 1 / abs(r - x))


step = 1e-5
numeric_field = -(pair_potential(r/2 + step)
                  - pair_potential(r/2 - step)) / (2 * step)
assert abs(numeric_field / mid_field - 1) < 1e-6

# Finite size of the two charge clouds.
cloud_binding = binding * erf(r / (2 * cloud_width))
cloud_integral = quad(
    lambda q: np.sinc(q * r / np.pi) * np.exp(-(q * cloud_width)**2),
    0, 12 / cloud_width, limit=300)[0]
assert abs(2 * coulomb * cloud_integral / (np.pi * eps)
           / cloud_binding - 1) < 1e-7

# Mean distance to the nearest randomly placed opposite defect.
mean_distance = gamma(4/3) * (4 * np.pi * defect_density / 3)**(-1/3)
numeric_distance = quad(
    lambda x: np.exp(-4 * np.pi * defect_density * x**3 / 3), 0, 60)[0]
assert abs(numeric_distance / mean_distance - 1) < 1e-7
distant_binding = coulomb / (eps * mean_distance)


def polarizable_cluster(packing, cutoff):
    """Interaction with a central charge in a cluster of point dipoles."""
    scale = np.sqrt(2 if packing == "fcc" else 3)
    limit = int(np.ceil(cutoff * scale))
    axis = np.arange(-limit, limit + 1)
    points = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    if packing == "fcc":
        keep = points.sum(axis=1) % 2 == 0
        density = np.sqrt(2)
        second_shell = np.sqrt(2)
    else:
        parity = points % 2
        keep = ((parity[:, 0] == parity[:, 1])
                & (parity[:, 1] == parity[:, 2]))
        density = 3 * np.sqrt(3) / 4
        second_shell = 2 / np.sqrt(3)
    sites = points[keep] / scale
    sites = sites[np.linalg.norm(sites, axis=1) <= cutoff]
    count = len(sites)
    radius = np.linalg.norm(sites, axis=1)
    centre = int(np.argmin(radius))
    neighbour = int(np.where(abs(radius - 1) < 1e-8)[0][0])
    alpha = 3 / (4 * np.pi * density) * (eps - 1) / (eps + 2)

    separation = sites[:, None, :] - sites[None, :, :]
    distance = np.linalg.norm(separation, axis=2)
    np.fill_diagonal(distance, np.inf)
    inv3 = distance**-3
    inv5 = distance**-5
    matrix = np.empty((count, 3, count, 3))
    for a in range(3):
        for b in range(3):
            matrix[:, a, :, b] = (-3 * separation[:, :, a]
                                  * separation[:, :, b] * inv5)
            if a == b:
                matrix[:, a, :, b] += inv3
    matrix = matrix.reshape(3 * count, 3 * count)
    matrix[np.diag_indices(3 * count)] += 1 / alpha

    field_1 = (separation[:, centre] * inv3[:, centre, None]).ravel()
    field_2 = (separation[:, neighbour] * inv3[:, neighbour, None]).ravel()
    uniform = np.tile([1.0, 0.0, 0.0], count)
    fields = np.column_stack([field_1, field_2, field_1 - field_2, uniform])
    dipoles = solve(matrix, fields, assume_a="pos")

    # Potential at each site, without that site's own dipole.
    central_dipoles = dipoles[:, 0].reshape(count, 3)
    induced = np.zeros(count)
    for a in range(3):
        induced += (separation[:, :, a] * inv3) @ central_dipoles[:, a]

    # Separate total polarization energies give the same interaction.
    energies = [-0.5 * fields[:, i] @ dipoles[:, i] for i in range(3)]
    cross_energy = energies[2] - energies[0] - energies[1]
    assert abs(cross_energy + induced[neighbour]) < 1e-8

    # Clausius-Mossotti: compare with a continuum sphere of equal volume.
    sphere_radius = (3 * count / (4 * np.pi * density))**(1/3)
    total_dipole = dipoles[0::3, 3].sum()
    sphere_dipole = (eps - 1) / (eps + 2) * sphere_radius**3
    sphere_ratio = total_dipole / sphere_dipole
    assert abs(sphere_ratio - 1) < 0.12

    # Find and remove the constant potential due to the outer surface.
    window = (radius > 2.2) & (radius < 3.6)
    continuum = 1 / (eps * radius[window])
    potential = 1 / radius[window] + induced[window]
    offset = np.mean(potential - continuum)
    gauss_offset = (1 - 1/eps) / sphere_radius
    offset_ratio = offset / gauss_offset
    assert abs(offset_ratio - 1) < 0.05
    residual = np.sqrt(np.mean((potential - continuum - offset)**2))
    relative_residual = residual / np.mean(continuum)
    assert relative_residual < 0.15

    screening = []
    for shell in (1.0, second_shell):
        chosen = abs(radius - shell) < 1e-8
        bulk = np.mean(1 / radius[chosen] + induced[chosen]) - offset
        screening.append(bulk * shell)   # equals 1/eps in a continuum
    return dict(count=count, screening=screening, shell=second_shell,
                sphere=sphere_ratio, offset=offset_ratio,
                residual=relative_residual)


small = polarizable_cluster("fcc", 5.1)
fcc = polarizable_cluster("fcc", 6.1)
bcc = polarizable_cluster("bcc", 6.1)
bare = coulomb / r
size_shift = bare * (fcc["screening"][0] - small["screening"][0])
assert abs(size_shift) < 0.03


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Charge separation", r, "nm")
show("Relative permittivity", eps)
show("Coulomb constant e^2/(4 pi eps0)", coulomb, "eV nm", 5)
show("Unscreened binding", bare, "eV")
show("Continuum binding", binding, "eV")
show("Continuum binding per mole of pairs",
     binding * const.e * const.N_A / 1000, "kJ/mol")
show("Binding from field-energy quadrature", field_energy, "eV")
show("Temperature", temperature, "K")
show("Thermal energy", thermal, "eV")
show("Binding / thermal energy", binding / thermal, "", 3)
show("Distance where binding equals kT",
     coulomb / (eps * thermal), "nm", 3)
show("Atom density, rough input", atom_density, "nm^-3")
show("Atoms in sphere spanning the pair",
     atom_density * np.pi * r**3 / 6, "", 3)
show("Continuum field at midpoint", 10 * mid_field, "MV/cm", 3)
show("Refractive index, rough input", refractive_index)
show("Electronic permittivity", refractive_index**2, "", 3)
show("Binding with electronic screening only",
     bare / refractive_index**2, "eV", 3)
show("Charge-cloud width", cloud_width, "nm")
show("Binding of Gaussian clouds", cloud_binding, "eV", 3)
show("Opposite-defect density", defect_density_cm3, "cm^-3")
show("Mean distance to nearest opposite defect", mean_distance, "nm", 3)
show("Binding at that mean distance", distant_binding, "eV", 3)
show("Gain relative to that distance", binding - distant_binding, "eV", 3)
for name, data in (("fcc", fcc), ("bcc", bcc)):
    print(f"{name} cluster sites: {data['count']}")
    show(f"{name} second-shell / first-shell distance", data["shell"])
    for number, value in enumerate(data["screening"], 1):
        show(f"{name} shell {number} effective permittivity",
             1 / value, "", 3)
        show(f"{name} shell {number} binding scaled to 0.4 nm",
             bare * value, "eV", 3)
    show(f"{name} uniform-field dipole / continuum sphere",
         data["sphere"])
    show(f"{name} surface constant / Gauss value", data["offset"])
    show(f"{name} relative rms residual, intermediate distance",
         data["residual"], "", 2)
print(f"Smaller fcc cluster sites: {small['count']}")
show("fcc shell 1 binding shift, small to large cluster",
     size_shift, "eV", 2)
print("all assertions hold")
```

Running it gives:

```
Charge separation: 0.4 nm
Relative permittivity: 10
Coulomb constant e^2/(4 pi eps0): 1.44 eV nm
Unscreened binding: 3.6 eV
Continuum binding: 0.36 eV
Continuum binding per mole of pairs: 34.73 kJ/mol
Binding from field-energy quadrature: 0.36 eV
Temperature: 300 K
Thermal energy: 0.02585 eV
Binding / thermal energy: 13.9
Distance where binding equals kT: 5.57 nm
Atom density, rough input: 35 nm^-3
Atoms in sphere spanning the pair: 1.17
Continuum field at midpoint: 72 MV/cm
Refractive index, rough input: 2.7
Electronic permittivity: 7.29
Binding with electronic screening only: 0.494 eV
Charge-cloud width: 0.12 nm
Binding of Gaussian clouds: 0.353 eV
Opposite-defect density: 1e+18 cm^-3
Mean distance to nearest opposite defect: 5.54 nm
Binding at that mean distance: 0.026 eV
Gain relative to that distance: 0.334 eV
fcc cluster sites: 1409
fcc second-shell / first-shell distance: 1.414
fcc shell 1 effective permittivity: 8.96
fcc shell 1 binding scaled to 0.4 nm: 0.402 eV
fcc shell 2 effective permittivity: 13.6
fcc shell 2 binding scaled to 0.4 nm: 0.264 eV
fcc uniform-field dipole / continuum sphere: 1.024
fcc surface constant / Gauss value: 0.9806
fcc relative rms residual, intermediate distance: 0.065
bcc cluster sites: 1243
bcc second-shell / first-shell distance: 1.155
bcc shell 1 effective permittivity: 7.87
bcc shell 1 binding scaled to 0.4 nm: 0.457 eV
bcc shell 2 effective permittivity: 13.3
bcc shell 2 binding scaled to 0.4 nm: 0.27 eV
bcc uniform-field dipole / continuum sphere: 1.025
bcc surface constant / Gauss value: 0.9822
bcc relative rms residual, intermediate distance: 0.051
Smaller fcc cluster sites: 791
fcc shell 1 binding shift, small to large cluster: -4.6e-05 eV
all assertions hold
```
